# Collinear or Noncollinear Moments When Fitting Polarization to Spin Clusters: test program

```python
# Result under test: the polarization of a buckled spin chain is a sum of signed
# orbit sums of even spin products; a whitened held-out residual reveals missing
# four-spin terms, provided the held-out configurations can resolve them.
# Symbols: S_i unit spins, e_i = S_i.S_(i+1), eta_i = (-1)^i, u_i transverse
# ligand displacement, J1 and J2 first and second derivatives of exchange with
# respect to u, K on-site stiffness, k_c ligand-ligand stiffness, P polarization.
import numpy as np
from itertools import combinations, combinations_with_replacement
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.optimize import brentq, minimize
from scipy.stats import chi2, ncx2, norm

rng = np.random.default_rng(20)
N = 8
K, k_c = 300.0, 150.0            # eV/nm^2
J1, J2 = 0.8, 30.0               # eV/nm, eV/nm^2
charge, volume = -3.0, 0.06      # units of e, nm^3 per spin
sigma = 0.002                    # uC/cm2
n_train, n_hold = 60, 80
to_uC = const.e / 1e-18 * 100    # e/nm^2 in uC/cm2
pref = charge * to_uC / volume   # uC/cm2 per nm of mean displacement
eta = (-1.0) ** np.arange(N)
shift = np.roll(np.eye(N), 1, axis=1)
stiffness = K * np.eye(N) + k_c * (2 * np.eye(N) - shift - shift.T)


def random_spins(m):
    s = rng.normal(size=(m, N, 3))
    return s / np.linalg.norm(s, axis=2, keepdims=True)


def bond_products(s):
    return np.sum(s * np.roll(s, -1, axis=1), axis=2)


def chirality(s):
    return np.cross(s, np.roll(s, -1, axis=1))[:, :, 2]


def relaxed_P(s, j2=J2, dm=0.0, cubic=0.0):
    """Polarization after the ligands reach force balance."""
    e = bond_products(s)
    matrix = stiffness + j2 * e[:, :, None] * np.eye(N)
    force = -J1 * eta * e - dm * chirality(s)
    u = np.linalg.solve(matrix, force[:, :, None])[:, :, 0]
    if cubic:
        for _ in range(30):
            f = force - cubic * eta * u**2 / 2
            u = np.linalg.solve(matrix, f[:, :, None])[:, :, 0]
    return pref * u.mean(axis=1)


# Polarization from its definition: field derivative of the minimized energy.
probe = random_spins(1)
e_probe = bond_products(probe)[0]


def minimum_energy(field):
    def energy_meV(v):
        u = v * 1e-3
        exchange = 0.01 + J1 * eta * u + J2 * u**2 / 2
        total = u @ stiffness @ u / 2 + exchange @ e_probe
        return 1e3 * (total - field * charge * u.sum())
    fit = minimize(energy_meV, np.zeros(N), method="BFGS",
                   options={"gtol": 1e-7})
    return fit.fun * 1e-3


h = 0.1  # V/nm
P_field = -(minimum_energy(h) - minimum_energy(-h)) / (2 * h)
P_field *= to_uC / (N * volume)
P_probe = relaxed_P(probe)[0]
assert abs(P_field - P_probe) < 1e-5

# Symmetry operations: site i -> n + r*i, with the sign acquired by P.
GROUP = [(n, r, (-1) ** n * r) for n in range(N) for r in (1, -1)]
for n, r, sign in GROUP:
    moved = np.empty_like(probe)
    moved[:, (n + r * np.arange(N)) % N] = probe
    assert abs(relaxed_P(moved)[0] - sign * P_probe) < 1e-10


def image(cluster, n, r):
    return tuple(sorted(tuple(sorted(((n + r * i) % N, (n + r * j) % N)))
                        for i, j in cluster))


pairs = list(combinations(range(4), 2))
window = [(p,) for p in pairs] + list(combinations_with_replacement(pairs, 2))
orbits, raw = {}, []
for cluster in window:
    if cluster in raw:
        continue
    total = {}
    for n, r, sign in GROUP:
        c = image(cluster, n, r)
        total[c] = total.get(c, 0) + sign
    raw.extend(total)
    if total[cluster] != 0:
        orbits[cluster] = {c: np.sign(t) for c, t in total.items()}


def constraint_matrix(functions):
    where = {c: a for a, c in enumerate(functions)}
    rows = []
    for n, r, sign in ((1, 1, -1), (0, -1, -1)):
        for c in functions:
            row = np.zeros(len(functions))
            row[where[image(c, n, r)]] += 1
            row[where[c]] -= sign
            rows.append(row)
    return np.array(rows)


free_dimension = null_space(constraint_matrix(raw)).shape[1]
assert free_dimension == len(orbits)
names = list(orbits)
near, far = ((0, 1),), ((0, 3),)
biq, chain = ((0, 1), (0, 1)), ((0, 1), (2, 3))
assert ((0, 2),) not in orbits and ((0, 1), (1, 2)) not in orbits
base = [names.index(c) for c in names if len(c) == 1]
assert [names[b] for b in base] == [near, far]
i_biq, i_chain = names.index(biq), names.index(chain)


def raw_features(s, functions):
    dots = s @ s.transpose(0, 2, 1)
    return np.stack([np.prod([dots[:, i, j] for i, j in c], axis=0)
                     for c in functions], axis=1)


def features(s):
    cols = []
    for members in orbits.values():
        cols.append(raw_features(s, list(members))
                    @ np.array(list(members.values())) / N)
    return np.stack(cols, axis=1)


def label(cluster):
    return "".join(f"(S{i}.S{j})" for i, j in cluster)


def rms(x):
    return np.sqrt(np.mean(np.asarray(x) ** 2))


# Derived coefficients from the elastic Green function in Fourier form.
q = 2 * np.pi * np.arange(N) / N
G = np.array([np.mean(np.cos(q * n) / (K + 2 * k_c * (1 - np.cos(q))))
              for n in range(N)])
c_pair = -pref * J1 / K
c_biq = pref * J1 * J2 * G[0] / K
c_chain = 2 * pref * J1 * J2 * G[2] / K
G_matrix = G[(np.arange(N)[:, None] - np.arange(N)) % N]

big = random_spins(20000)
F_big, P_big = features(big), relaxed_P(big)
e_big = bond_products(big)


def second_order_error(j2):
    series = -J1 / K * (e_big @ eta)
    series += J1 * j2 / K * np.sum(e_big * ((eta * e_big) @ G_matrix), axis=1)
    return rms(relaxed_P(big, j2) - pref * series / N)


order_ratio = second_order_error(J2) / second_order_error(J2 / 2)
assert 3.7 < order_ratio < 4.3
all_fit = np.linalg.lstsq(F_big, P_big, rcond=None)[0]
assert abs(all_fit[i_biq] / c_biq - 1) < 0.04
assert abs(all_fit[i_chain] / c_chain - 1) < 0.04

pair_big = np.linalg.lstsq(F_big[:, base], P_big, rcond=None)[0]
omitted_rms = rms(P_big - F_big[:, base] @ pair_big)
omitted_theory = np.sqrt(c_biq**2 * 4 / 45 / N + c_chain**2 / 9 / N)
assert abs(omitted_rms / omitted_theory - 1) < 0.04

# Noisy training, validation and final sets.
sets = [random_spins(m) for m in (n_train, n_hold, n_hold)]
F_t, F_v, F_f = [features(s) for s in sets]
noise = [sigma * rng.normal(size=len(s)) for s in sets]
y_t, y_v, y_f = [relaxed_P(s) + w for s, w in zip(sets, noise)]

# Constrained raw-cluster regression against regression on orbit sums.
raw_pairs = [c for c in raw if len(c) == 1]
R_t, R_big = raw_features(sets[0], raw_pairs), raw_features(big, raw_pairs)
C = constraint_matrix(raw_pairs)
kkt = np.block([[R_t.T @ R_t, C.T], [C, np.zeros((len(C), len(C)))]])
rhs = np.concatenate([R_t.T @ y_t, np.zeros(len(C))])
theta_kkt = np.linalg.lstsq(kkt, rhs, rcond=None)[0][:len(raw_pairs)]
theta_pair = np.linalg.lstsq(F_t[:, base], y_t, rcond=None)[0]
assert np.allclose(R_big @ theta_kkt, F_big[:, base] @ theta_pair, atol=1e-8)
theta_free = np.linalg.lstsq(R_t, y_t, rcond=None)[0]
error_constrained = rms(P_big - R_big @ theta_kkt)
error_free = rms(P_big - R_big @ theta_free)
assert error_free > error_constrained


def held_out(Xt, yt, Xh, yh):
    B = np.linalg.pinv(Xt)
    residual = yh - Xh @ (B @ yt)
    cov = sigma**2 * (np.eye(len(yh)) + Xh @ np.linalg.inv(Xt.T @ Xt) @ Xh.T)
    return residual, cov, B, residual @ np.linalg.solve(cov, residual)


# Monte Carlo test of false-alarm rate and of noncentral power.
_, cov, B, _ = held_out(F_t[:, base], y_t, F_v[:, base], y_v)
d = F_v[:, i_chain] - F_v[:, base] @ (B @ F_t[:, i_chain])
strength = d @ np.linalg.solve(cov, d)
critical = chi2.isf(0.01, n_hold)
lam = brentq(lambda x: ncx2.sf(critical, n_hold, x) - 0.9, 1, 300)
limit_global = np.sqrt(lam / strength)
trials = 5000
w_t = sigma * rng.normal(size=(n_train, trials))
w_h = sigma * rng.normal(size=(n_hold, trials))
rates = []
for amplitude in (0.0, limit_global):
    train = w_t + amplitude * F_t[:, [i_chain]]
    hold = w_h + amplitude * F_v[:, [i_chain]]
    res = hold - F_v[:, base] @ (B @ train)
    T = np.sum(res * np.linalg.solve(cov, res), axis=0)
    rates.append(np.mean(T > critical))
assert abs(rates[0] - 0.01) < 0.007 and abs(rates[1] - 0.9) < 0.025

# Greedy search: validation chooses terms, the untouched final set judges them.
selected, history = list(base), []
n_candidates = len(names) - len(base)
threshold = norm.isf(0.001 / (2 * n_candidates))
limit_filter = (threshold + norm.isf(0.1)) / np.sqrt(strength)
while len(selected) < len(names):
    res, cov, B, T = held_out(F_t[:, selected], y_t, F_v[:, selected], y_v)
    scores = {}
    for a in set(range(len(names))) - set(selected):
        d = F_v[:, a] - F_v[:, selected] @ (B @ F_t[:, a])
        w = np.linalg.solve(cov, d)
        scores[a] = w @ res / np.sqrt(w @ d)
    best = max(scores, key=lambda a: abs(scores[a]))
    history.append((T, label(names[best]), scores[best]))
    if abs(scores[best]) < threshold:
        break
    selected.append(best)
assert selected == base + [i_biq, i_chain]
T_pair_final = held_out(F_t[:, base], y_t, F_f[:, base], y_f)[3]
T_final = held_out(F_t[:, selected], y_t, F_f[:, selected], y_f)[3]
final_critical = chi2.isf(0.001, n_hold)
assert T_pair_final > final_critical > T_final
X = F_t[:, selected]
theta = np.linalg.lstsq(X, y_t, rcond=None)[0]
stderr = sigma * np.sqrt(np.diag(np.linalg.inv(X.T @ X)))
derived = np.array([c_pair, 0.0, c_biq, c_chain])
assert np.all(abs(theta - derived) < 5 * stderr + 0.03 * abs(derived))
final_bias = rms(P_big - F_big[:, selected] @ theta)
assert final_bias < sigma

# Collinear data: missing rank, and a fit that fails for noncollinear spins.
bits = (np.arange(2**N)[:, None] >> np.arange(N)) & 1
collinear = np.zeros((2**N, N, 3))
collinear[:, :, 2] = 2 * bits - 1
F_col, P_col = features(collinear), relaxed_P(collinear)
rank_col, rank_all = np.linalg.matrix_rank(F_col), np.linalg.matrix_rank(F_big)
assert rank_col == 3 and rank_all == len(names)
assert np.max(abs(F_col[:, i_biq])) < 1e-12
visible = base + [i_chain]
theta_col = np.linalg.lstsq(F_col[:, visible], P_col, rcond=None)[0]
col_error = rms(P_col - F_col[:, visible] @ theta_col)
col_transfer = rms(P_big - F_big[:, visible] @ theta_col)
assert col_error < sigma and col_transfer > 5 * sigma

# Two ordered states: up-up-down-down, and spin pairs turned by 90 degrees.
states = []
for step in (np.pi, np.pi / 2):
    angle = step * (np.arange(N) // 2)
    states.append(np.stack([np.sin(angle), 0 * angle, np.cos(angle)], axis=1))
states = np.array(states)
P_states, F_states = relaxed_P(states), features(states)
P_by_pair = F_states[:, base] @ theta_pair
P_by_final = F_states[:, selected] @ theta
assert abs(P_by_final[1] - P_states[1]) < 0.3 * abs(P_by_pair[1] - P_states[1])

# Neglected spin-orbit striction: a misfit that an anisotropic column mostly
# removes; the remaining chi-square passes the 0.1% level but not the 1% level.
dm = 0.02 * J1
so_rms = rms(relaxed_P(big, dm=dm) - P_big)
z_t, z_f = [relaxed_P(sets[a], dm=dm) + noise[a] for a in (0, 2)]
T_so = held_out(X, z_t, F_f[:, selected], z_f)[3]
X_so = np.column_stack([X, chirality(sets[0]).mean(axis=1)])
H_so = np.column_stack([F_f[:, selected], chirality(sets[2]).mean(axis=1)])
T_cured = held_out(X_so, z_t, H_so, z_f)[3]
assert T_so > final_critical and T_cured < 0.2 * T_so

# Neglected cubic elasticity feeds the same biquadratic function.
cubic = K / 0.05
c_cubic = -pref * cubic * J1**2 / (2 * K) * np.sum(eta * G**2)
P_cubic = relaxed_P(big[:5000], j2=0.0, cubic=cubic)
fit_cubic = np.linalg.lstsq(F_big[:5000], P_cubic, rcond=None)[0][i_biq]
assert abs(fit_cubic / c_cubic - 1) < 0.05

# Thermal disorder of one classical bond, and the polarization quantum.
temperature, bond_energy, cell_y = 10.0, 0.010, 0.5
x = bond_energy * const.e / (const.k * temperature)
weight = quad(lambda c: np.exp(x * (c - 1)), -1, 1)[0]
loss = quad(lambda c: (1 - c) * np.exp(x * (c - 1)), -1, 1)[0] / weight
quantum = to_uC * cell_y / (N * volume)
assert max(np.max(abs(P_big)), np.max(abs(P_col))) < quantum / 2

print(f"Spins in cell: {N}; volume per spin: {volume:.3f} nm^3")
print(f"Ligand stiffness K: {K:.0f} eV/nm^2; coupling k: {k_c:.0f} eV/nm^2")
print(f"Exchange derivative J': {J1:.2f} eV/nm; J'': {J2:.0f} eV/nm^2")
print(f"Ligand effective charge: {charge:.1f} e")
print(f"Displacement scale J'/K: {J1 / K:.5f} nm")
print(f"Noise sigma: {sigma:.4f} uC/cm2")
print(f"Training/validation/final sets: {n_train}/{n_hold}/{n_hold} configurations")
print(f"P of probe, force balance: {P_probe:.6f} uC/cm2")
print(f"P of probe, field derivative: {P_field:.6f} uC/cm2")
print(f"Raw clusters: {len(raw)}; symmetry-allowed functions: {len(names)}")
print(f"Constraint null-space dimension: {free_dimension}")
print("Allowed pairs: " + ", ".join(label(names[b]) for b in base))
print(f"Raw pair parameters: {len(raw_pairs)}; constrained: {len(base)}")
print(f"Pair-fit error, constrained: {error_constrained:.5f} uC/cm2")
print(f"Pair-fit error, unconstrained: {error_free:.5f} uC/cm2")
print(f"K*G(0): {K * G[0]:.4f}; K*G(2): {K * G[2]:.4f} (dimensionless)")
print(f"Series error ratio on halving J'': {order_ratio:.3f}")
print(f"Omitted rms, sampled: {omitted_rms:.5f} uC/cm2")
print(f"Omitted rms, derived: {omitted_theory:.5f} uC/cm2")
print(f"1% critical chi-square, {n_hold} configurations: {critical:.1f}")
print(f"Simulated false-alarm rate: {rates[0]:.4f}; power: {rates[1]:.4f}")
print(f"Noncentrality for 90% power: {lam:.1f}")
print(f"Chain-term limit, global test: {limit_global:.4f} uC/cm2")
print(f"Chain-term limit, matched score: {limit_filter:.4f} uC/cm2")
print(f"Score threshold for {n_candidates} candidates: {threshold:.2f}")
for a, (T, name, score) in enumerate(history):
    print(f"Round {a + 1}: chi-square {T:.1f}; top {name}, score {score:.2f}")
print(f"0.1% critical chi-square: {final_critical:.1f}")
print(f"Final-set chi-square: pair {T_pair_final:.1f}, selected {T_final:.1f}")
for a, b in enumerate(selected):
    print(f"{label(names[b])}: fit {theta[a]:.4f} +/- {stderr[a]:.4f}, "
          f"derived {derived[a]:.4f} uC/cm2")
print(f"Selected-model error on noise-free data: {final_bias:.5f} uC/cm2")
print(f"Design rank: collinear {rank_col}, noncollinear {rank_all}")
print(f"Collinear fit, error on collinear states: {col_error:.5f} uC/cm2")
print(f"Collinear fit, error on noncollinear: {col_transfer:.5f} uC/cm2")
for a, name in enumerate(("Up-up-down-down", "90-degree pairs")):
    print(f"{name}: relaxed {P_states[a]:.4f}, pair fit {P_by_pair[a]:.4f}, "
          f"selected {P_by_final[a]:.4f} uC/cm2")
print(f"Spin-orbit ratio D'/J': {dm / J1:.3f}; rms effect: {so_rms:.5f} uC/cm2")
print(f"Chi-square with spin-orbit: {T_so:.1f}; column added: {T_cured:.1f}")
print(f"Cubic elastic constant: {cubic:.0f} eV/nm^3")
print(f"Cubic biquadratic part: derived {c_cubic:.4f}, "
      f"fit {fit_cubic:.4f} uC/cm2")
print(f"Thermal bond loss at {temperature:.0f} K, "
      f"{1e3 * bond_energy:.0f} meV: {100 * loss:.1f} %")
print(f"Polarization quantum, {cell_y:.1f} nm cell side: {quantum:.2f} uC/cm2")
print("verified")
```

Running it gives:

```
Spins in cell: 8; volume per spin: 0.060 nm^3
Ligand stiffness K: 300 eV/nm^2; coupling k: 150 eV/nm^2
Exchange derivative J': 0.80 eV/nm; J'': 30 eV/nm^2
Ligand effective charge: -3.0 e
Displacement scale J'/K: 0.00267 nm
Noise sigma: 0.0020 uC/cm2
Training/validation/final sets: 60/80/80 configurations
P of probe, force balance: -0.006889 uC/cm2
P of probe, field derivative: -0.006889 uC/cm2
Raw clusters: 144; symmetry-allowed functions: 11
Constraint null-space dimension: 11
Allowed pairs: (S0.S1), (S0.S3)
Raw pair parameters: 24; constrained: 2
Pair-fit error, constrained: 0.01328 uC/cm2
Pair-fit error, unconstrained: 0.01576 uC/cm2
K*G(0): 0.5774; K*G(2): 0.0417 (dimensionless)
Series error ratio on halving J'': 4.012
Omitted rms, sampled: 0.01317 uC/cm2
Omitted rms, derived: 0.01317 uC/cm2
1% critical chi-square, 80 configurations: 112.3
Simulated false-alarm rate: 0.0082; power: 0.8990
Noncentrality for 90% power: 57.0
Chain-term limit, global test: 0.0149 uC/cm2
Chain-term limit, matched score: 0.0102 uC/cm2
Score threshold for 9 candidates: 3.86
Round 1: chi-square 3236.9; top (S0.S1)(S0.S1), score -55.24
Round 2: chi-square 186.2; top (S0.S1)(S2.S3), score -9.06
Round 3: chi-square 104.9; top (S0.S3)(S0.S3), score 1.26
0.1% critical chi-square: 124.8
Final-set chi-square: pair 3539.8, selected 110.3
(S0.S1): fit 2.1414 +/- 0.0014, derived 2.1362 uC/cm2
(S0.S3): fit 0.0006 +/- 0.0011, derived 0.0000 uC/cm2
(S0.S1)(S0.S1): fit -0.1272 +/- 0.0024, derived -0.1233 uC/cm2
(S0.S1)(S2.S3): fit -0.0205 +/- 0.0023, derived -0.0178 uC/cm2
Selected-model error on noise-free data: 0.00067 uC/cm2
Design rank: collinear 3, noncollinear 11
Collinear fit, error on collinear states: 0.00065 uC/cm2
Collinear fit, error on noncollinear: 0.01302 uC/cm2
Up-up-down-down: relaxed 2.1434, pair fit 2.1493, selected 2.1408 uC/cm2
90-degree pairs: relaxed 1.0014, pair fit 1.0752, selected 0.9971 uC/cm2
Spin-orbit ratio D'/J': 0.020; rms effect: 0.00710 uC/cm2
Chi-square with spin-orbit: 1278.4; column added: 114.8
Cubic elastic constant: 6000 eV/nm^3
Cubic biquadratic part: derived 0.0164, fit 0.0165 uC/cm2
Thermal bond loss at 10 K, 10 meV: 8.6 %
Polarization quantum, 0.5 nm cell side: 16.69 uC/cm2
verified
```
